# Hückel gap of two twisted phenyl rings: first order and exact: test program

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
"""Two phenyl rings joined by one bond and twisted by theta (Hueckel model).

Result under test: to first order in k = cos(theta) the orbital gap is
    gap = 2|beta| - (2/3)|beta| cos(theta),
and the exact gap is 2 x |beta|, with x the root in (0,1) of
    (x^2 - 1)(x^2 - 4) + k x (x^2 - 3) = 0.
Symbols: beta = resonance integral of a ring bond (negative),
k = inter-ring integral divided by beta, x = (E - alpha)/beta.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf

RING_BOND = 1.40    # angstrom, rough
LINK_BOND = 1.49    # angstrom, rough
CH_BOND = 1.09      # angstrom, rough
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
K_B = const.k / const.e


def chain_matrix(k, rings=2):
    """Hueckel matrix in units of |beta|, alpha = 0, para-linked rings."""
    h = np.zeros((6 * rings, 6 * rings))
    for r in range(rings):
        for j in range(6):
            a, b = 6 * r + j, 6 * r + (j + 1) % 6
            h[a, b] = h[b, a] = -1.0
        if r > 0:
            a, b = 6 * (r - 1) + 3, 6 * r
            h[a, b] = h[b, a] = -k
    return h


def matrix_gap(h):
    e = np.linalg.eigvalsh(h)
    half = len(e) // 2
    return e[half] - e[half - 1]


def gap(k, rings=2):
    return matrix_gap(chain_matrix(k, rings))


def first_order_gap(k):
    return 2 - 2 * abs(k) / 3


def root_homo(k):
    return brentq(lambda x: (x**2 - 1) * (x**2 - 4) + k * x * (x**2 - 3),
                  0, 1, xtol=1e-14)


# --- twist law: p-p integral with an axially symmetric operator ---
ZETA = 1.625        # Slater exponent of carbon 2p, 1/bohr
axis = np.arange(-9, 9.01, 0.25)
X, Y, Z = np.meshgrid(axis, axis, axis, indexing="ij")


def p_integral(theta, length, potential):
    d = length / BOHR / 2
    r1 = np.sqrt(X**2 + Y**2 + (Z + d)**2)
    r2 = np.sqrt(X**2 + Y**2 + (Z - d)**2)
    p1 = X * np.exp(-ZETA * r1)
    p2 = (np.cos(theta) * X + np.sin(theta) * Y) * np.exp(-ZETA * r2)
    op = -np.exp(-r1) - np.exp(-r2) if potential else 1.0
    return np.sum(p1 * op * p2)


flat = p_integral(0.0, LINK_BOND, True)
for deg in (25, 40, 70):
    t = np.radians(deg)
    assert abs(p_integral(t, LINK_BOND, True) / flat - np.cos(t)) < 1e-8

# --- benzene levels and weight of the frontier pairs on one atom ---
e_ring, c_ring = np.linalg.eigh(chain_matrix(0, 1))
assert np.allclose(e_ring, [-2, -1, -1, 1, 1, 2])
weight_homo = np.sum(c_ring[0, 1:3]**2)
weight_lumo = np.sum(c_ring[0, 3:5]**2)
assert abs(weight_homo - 1 / 3) < 1e-12
assert abs(weight_lumo - 1 / 3) < 1e-12

# --- first-order slope from the full 12 x 12 matrix ---
step = 1e-5
slope = (gap(step) - gap(0)) / step
assert abs(slope + 2 / 3) < 1e-5
assert abs(gap(0.6) - gap(-0.6)) < 1e-12

# --- exact secular equation against full diagonalization ---
for k in (0.2, 0.5, np.cos(np.radians(40)), 1.0):
    levels = [1, 1, -1, -1]
    for s in (k, -k):
        levels += list(np.roots([1, s, -5, -3 * s, 4]).real)
    assert np.allclose(np.sort(levels), np.linalg.eigvalsh(chain_matrix(k)),
                       atol=1e-9)
    assert abs(2 * root_homo(k) - gap(k)) < 1e-10

# --- second- and third-order terms of the frontier level ---
for k in (0.003, 0.01):
    series = 1 - k / 3 + k**2 / 54 + 7 * k**3 / 243
    assert abs(gap(k) / 2 - series) < k**4

# --- worked example: rough values for a polyphenylene dielectric ---
BETA = 2.5          # |beta| in eV
TWIST = 40.0        # degrees
TEMP = 378.0        # K
FIELD = 1.0         # MV/cm
TORSION = 0.08      # eV, strength of the model torsional potential
k40 = np.cos(np.radians(TWIST))
x_flat = root_homo(1.0)
series_flat = 1 - 1 / 3 + 1 / 54 + 7 / 243
red_first, red_exact = 2 / 3, 2 - gap(1.0)
assert red_exact < red_first
trap = BETA * (gap(k40) - gap(1.0)) / 2

# longer link: integral taken proportional to the pi overlap
ratio = p_integral(0, LINK_BOND, False) / p_integral(0, RING_BOND, False)
assert 0 < ratio < 1

# thermal twisting in V = TORSION (cos 2theta - cos 2theta0)^2
angles = np.radians(np.linspace(0.25, 89.75, 180))
v = TORSION * (np.cos(2 * angles) - np.cos(2 * np.radians(TWIST)))**2
w = np.exp(-v / (K_B * TEMP))
w /= w.sum()
g_angles = BETA * np.array([gap(np.cos(t)) for t in angles])
g_mean = np.sum(w * g_angles)
g_spread = np.sqrt(np.sum(w * (g_angles - g_mean)**2))

# electric field along the long axis (1 MV/cm = 0.01 V/angstrom)
z_sites = np.array([r * (2 * RING_BOND + LINK_BOND)
                    - RING_BOND * np.cos(j * np.pi / 3)
                    for r in range(2) for j in range(6)])
h_field = BETA * chain_matrix(k40) + np.diag(0.01 * FIELD * z_sites)
field_shift = matrix_gap(h_field) - BETA * gap(k40)


# --- restricted Hartree-Fock, fixed regular rings ---
def molecule(rings, deg=0.0):
    atoms = []
    for r in range(rings):
        t = np.radians(deg) * r
        centre = r * (2 * RING_BOND + LINK_BOND)
        for j in range(6):
            linked = rings == 2 and j == (3 if r == 0 else 0)
            sites = [("C", RING_BOND)]
            if not linked:
                sites.append(("H", RING_BOND + CH_BOND))
            for name, rad in sites:
                u = rad * np.sin(j * np.pi / 3)
                zz = centre - rad * np.cos(j * np.pi / 3)
                atoms.append((name, (u * np.cos(t), u * np.sin(t), zz)))
    return gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)


def hf_gap(mol, check_pi=False):
    mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    n = mol.nelectron // 2
    if check_pi:    # planar molecule lies in the xz plane
        pi = [i for i, s in enumerate(mol.ao_labels()) if "2py" in s]
        sc = mf.get_ovlp() @ mf.mo_coeff
        for m in (n - 1, n):
            assert np.sum(mf.mo_coeff[pi, m] * sc[pi, m]) > 0.99
    return (mf.mo_energy[n] - mf.mo_energy[n - 1]) * HARTREE


hf_benzene = hf_gap(molecule(1), True)
hf = {d: hf_gap(molecule(2, d), d == 0) for d in (0, 40, 90)}
assert hf[0] < hf[40] < hf[90]
hf_fraction = (hf[90] - hf[40]) / (hf[90] - hf[0])
huckel_fraction = (2 - gap(k40)) / (2 - gap(1.0))

print(f"Frontier-pair weight on linking atom: {weight_homo:.6f}")
print(f"Slope d(gap)/dk at k=0: {slope:.5f} |beta|")
print("theta (deg), cos(theta), first-order gap, exact gap (|beta|):")
for deg in (0, 20, 40, 60, 80, 90):
    k = np.cos(np.radians(deg))
    print(f"  {deg:2d}  {k:.4f}  {first_order_gap(k):.4f}  {gap(k):.4f}")
print(f"Planar: exact frontier root x = {x_flat:.5f}")
print(f"Planar: x through third order = {series_flat:.5f}")
print(f"Planar: gap reduction, first order = {red_first:.4f} |beta|")
print(f"Planar: gap reduction, exact = {red_exact:.4f} |beta|")
print(f"First order overstates reduction by "
      f"{100 * (red_first / red_exact - 1):.1f} %")
print(f"Input |beta| = {BETA:.2f} eV, twist = {TWIST:.0f} deg")
print(f"Benzene gap = {BETA * gap(0, 1):.3f} eV")
print(f"Twisted pair, first-order gap = {BETA * first_order_gap(k40):.3f} eV")
print(f"Twisted pair, exact gap = {BETA * gap(k40):.3f} eV")
print(f"Planar pair, first-order gap = {BETA * first_order_gap(1):.3f} eV")
print(f"Planar pair, exact gap = {BETA * gap(1):.3f} eV")
print(f"Frontier level shift, 40 deg to planar = {trap:.3f} eV")
print(f"Thermal energy kT at {TEMP:.0f} K = {K_B * TEMP:.4f} eV")
print(f"Bond lengths: ring {RING_BOND:.2f}, link {LINK_BOND:.2f}, "
      f"C-H {CH_BOND:.2f} angstrom")
print(f"Slater 2p exponent = {ZETA:.3f} 1/bohr")
print(f"Pi overlap ratio link/ring = {ratio:.4f}")
print(f"Twisted gap with weaker link = {BETA * gap(ratio * k40):.3f} eV")
print(f"Planar gap with weaker link = {BETA * gap(ratio):.3f} eV")
print(f"Torsional strength = {TORSION:.3f} eV")
print(f"Torsional barrier at 0 deg = "
      f"{TORSION * (1 - np.cos(2 * np.radians(TWIST)))**2:.3f} eV")
print(f"Torsional barrier at 90 deg = "
      f"{TORSION * (1 + np.cos(2 * np.radians(TWIST)))**2:.3f} eV")
print(f"Thermal mean gap = {g_mean:.3f} eV, spread = {g_spread:.3f} eV")
print(f"Gap change in {FIELD:.1f} MV/cm = {1000 * field_shift:.3f} meV")
for n in (3, 5, 40):
    print(f"Para chain of {n} rings at 40 deg: gap = "
          f"{BETA * gap(k40, n):.3f} eV")
print(f"RHF/STO-3G benzene gap = {hf_benzene:.2f} eV")
for d in (0, 40, 90):
    print(f"RHF/STO-3G biphenyl gap at {d} deg = {hf[d]:.2f} eV")
print(f"Share of planar reduction left at 40 deg, RHF = {hf_fraction:.3f}")
print(f"Share of planar reduction left at 40 deg, Hueckel = "
      f"{huckel_fraction:.3f}")
print("all assertions hold")
```

It prints:

```
Frontier-pair weight on linking atom: 0.333333
Slope d(gap)/dk at k=0: -0.66667 |beta|
theta (deg), cos(theta), first-order gap, exact gap (|beta|):
   0  1.0000  1.3333  1.4092
  20  0.9397  1.3735  1.4394
  40  0.7660  1.4893  1.5304
  60  0.5000  1.6667  1.6819
  80  0.1736  1.8842  1.8856
  90  0.0000  2.0000  2.0000
Planar: exact frontier root x = 0.70462
Planar: x through third order = 0.71399
Planar: gap reduction, first order = 0.6667 |beta|
Planar: gap reduction, exact = 0.5908 |beta|
First order overstates reduction by 12.9 %
Input |beta| = 2.50 eV, twist = 40 deg
Benzene gap = 5.000 eV
Twisted pair, first-order gap = 3.723 eV
Twisted pair, exact gap = 3.826 eV
Planar pair, first-order gap = 3.333 eV
Planar pair, exact gap = 3.523 eV
Frontier level shift, 40 deg to planar = 0.151 eV
Thermal energy kT at 378 K = 0.0326 eV
Bond lengths: ring 1.40, link 1.49, C-H 1.09 angstrom
Slater 2p exponent = 1.625 1/bohr
Pi overlap ratio link/ring = 0.8575
Twisted gap with weaker link = 3.977 eV
Planar gap with weaker link = 3.704 eV
Torsional strength = 0.080 eV
Torsional barrier at 0 deg = 0.055 eV
Torsional barrier at 90 deg = 0.110 eV
Thermal mean gap = 3.850 eV, spread = 0.248 eV
Gap change in 1.0 MV/cm = -0.634 meV
Para chain of 3 rings at 40 deg: gap = 3.371 eV
Para chain of 5 rings at 40 deg: gap = 3.013 eV
Para chain of 40 rings at 40 deg: gap = 2.688 eV
RHF/STO-3G benzene gap = 14.84 eV
RHF/STO-3G biphenyl gap at 0 deg = 12.16 eV
RHF/STO-3G biphenyl gap at 40 deg = 12.73 eV
RHF/STO-3G biphenyl gap at 90 deg = 14.57 eV
Share of planar reduction left at 40 deg, RHF = 0.764
Share of planar reduction left at 40 deg, Hueckel = 0.795
all assertions hold
```
